# Flatband-Voltage Shift from Distributed Oxide Charge in a MOS Capacitor: a numerical check

```python
"""Flatband shift of a MOS capacitor caused by fixed charge in its oxide.

Result under test:  shift = - integral_0^t density(x) * s(x) dx,
                    s(x)  = integral_0^x dx' / permittivity(x').
x: distance from the gate; t: oxide thickness; density: oxide charge density.
For uniform permittivity the weight s is x/permittivity and vanishes at the gate.
The independent side solves the nonlinear Poisson equation by finite volumes
and searches for the gate voltage at which the surface potential is zero.
Internal units: nm, V, elementary charge e. Gate voltages omit the work-function
difference, which only adds a constant.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

Q_E = const.e
EPS0 = const.epsilon_0 / Q_E * 1e-9       # e/(V nm)
PER_CM2 = 1e-14                           # cm^-2 to nm^-2
PER_CM3 = 1e-21                           # cm^-3 to nm^-3

# Rough typical parameters of an n-type 4H-SiC capacitor
T_OX = 50.0                               # nm
EPS_OX, EPS_SIC, EPS_GATE = 3.9 * EPS0, 9.7 * EPS0, 11.7 * EPS0
DONORS = 1e16 * PER_CM3
TEMP, TEMP_HOT = 300.0, 450.0             # K
VT = const.k * TEMP / Q_E
N_EDGE = 1e12 * PER_CM2                   # magnitude of each edge charge
N_BULK = 2e11 * PER_CM2                   # uniform charge, per area
DECAY = 1.0                               # nm, decay length of edge charges
C_OX = EPS_OX / T_OX


def near_gate(x):
    return N_EDGE / DECAY * np.exp(-x / DECAY)


def near_sic(x):
    return -N_EDGE / DECAY * np.exp(-(T_OX - x) / DECAY)


def uniform(x):
    return N_BULK / T_OX + 0.0 * x


def all_charge(x):
    return near_gate(x) + near_sic(x) + uniform(x)


def no_charge(x):
    return 0.0 * x


def constant_eps(x):
    return EPS_OX + 0.0 * x


def graded_eps(x):
    return EPS_OX * (1 + 1.3 * (x / T_OX) ** 2)


def integrate(f):
    return quad(f, 0, T_OX, points=[5.0, T_OX - 5.0], limit=200)[0]


def shift_formula(density, permittivity=constant_eps):
    def weight(x):
        return quad(lambda y: 1 / permittivity(y), 0, x)[0]
    return -integrate(lambda x: density(x) * weight(x))


def solve_device(bias, density, permittivity=constant_eps, sheets=(),
                 gate_length=0.0):
    """Newton solution; gate_length > 0 adds a linearly screening gate."""
    oxide = np.linspace(0, T_OX, 1001)
    semi = T_OX + 2500 * np.linspace(0, 1, 401)[1:] ** 2
    gate = np.linspace(-10 * gate_length, 0, 401)[:-1] if gate_length else []
    x = np.concatenate([gate, oxide, semi])
    h = np.diff(x)
    mid = (x[1:] + x[:-1]) / 2
    in_gate, in_semi = mid < 0, mid > T_OX
    x_in, mid_in = np.clip(x, 0, T_OX), np.clip(mid, 0, T_OX)
    eps = np.where(in_gate, EPS_GATE,
                   np.where(in_semi, EPS_SIC, permittivity(mid_in)))

    def node_volume(mask):
        v = np.zeros(len(x))
        v[:-1] += h * mask / 2
        v[1:] += h * mask / 2
        return v

    fixed = node_volume(~in_gate & ~in_semi) * density(x_in)
    for position, amount in sheets:
        fixed[np.argmin(abs(x - position))] += amount
    semi_donors = node_volume(in_semi) * DONORS
    screen = np.zeros(len(x))
    if gate_length:
        screen = node_volume(in_gate) * EPS_GATE / gate_length ** 2
    link = eps / h
    phi = np.zeros(len(x))
    phi[0] = bias
    for _ in range(500):
        electrons = semi_donors * np.exp(phi / VT)
        flux = link * np.diff(phi)
        residual = (np.diff(flux) + (fixed + semi_donors - electrons
                                     - screen * (phi - bias))[1:-1])
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = link[1:-1]
        band[1] = -link[1:] - link[:-1] - (electrons / VT + screen)[1:-1]
        band[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), band, -residual)
        phi[1:-1] += step
        if np.max(abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    field = -np.diff(phi) / h
    return {
        "surface": phi[np.argmin(abs(x - T_OX))],
        "semi_charge": np.sum(semi_donors * (1 - np.exp(phi / VT))),
        "gate_charge": eps[0] * field[0] - fixed[0],
        "peak_field": np.max(abs(field[~in_gate & ~in_semi])),
    }


def flatband_numeric(density, **options):
    return brentq(lambda v: solve_device(v, density, **options)["surface"],
                  -4, 4, xtol=1e-9)


# Flatband shift of each charge and of their sum
profiles = {"near gate": near_gate, "uniform": uniform,
            "near SiC": near_sic, "all": all_charge}
formula, numeric, centroid = {}, {}, {}
for name, density in profiles.items():
    formula[name] = shift_formula(density)
    numeric[name] = flatband_numeric(density)
    assert abs(numeric[name] - formula[name]) < 1e-3 * abs(formula[name]), name
    centroid[name] = integrate(lambda x: x * density(x)) / integrate(density)
net = integrate(all_charge)
assert net > 0 and formula["all"] > 0

# Position-dependent permittivity
graded_formula = shift_formula(all_charge, graded_eps)
graded_numeric = flatband_numeric(all_charge, permittivity=graded_eps)
assert abs(graded_numeric / graded_formula - 1) < 1e-3

# The gate carries the whole image charge at flatband
at_flatband = {}
for name in ("near gate", "all"):
    at_flatband[name] = solve_device(numeric[name], profiles[name])
    expected = -integrate(profiles[name])
    assert abs(at_flatband[name]["gate_charge"] / expected - 1) < 2e-3

# Rigid shift of the semiconductor charge curve
for v in (-3.0, -0.5, 0.5, 1.5):
    clean = solve_device(v, no_charge)["semi_charge"]
    charged = solve_device(v + formula["all"], all_charge)["semi_charge"]
    assert abs(charged / clean - 1) < 3e-3

# Share of a small sheet's image charge induced in the SiC at fixed gate voltage
image_share = {}
for v in (-2.0, 3.0):
    dv, sigma = 1e-3, 1e-5
    capacitance = (solve_device(v + dv, no_charge)["gate_charge"]
                   - solve_device(v - dv, no_charge)["gate_charge"]) / (2 * dv)
    for position in (2.0, 25.0, 48.0):
        plus, minus = [solve_device(v, no_charge, sheets=[(position, s)])
                       ["semi_charge"] for s in (sigma, -sigma)]
        share = -(plus - minus) / (2 * sigma)
        assert abs(share / (position / EPS_OX * capacitance) - 1) < 2e-3
        image_share[v, position] = share

# A dipole layer is the exception: its position does not matter
DIPOLE_N, DIPOLE_GAP = 1e14 * PER_CM2, 0.2
dipole = {}
for start in (0.2, 49.6):
    layers = [(start, -DIPOLE_N), (start + DIPOLE_GAP, DIPOLE_N)]
    dipole[start] = flatband_numeric(no_charge, sheets=layers)
    assert abs(dipole[start] + DIPOLE_N * DIPOLE_GAP / EPS_OX) < 1e-5

# Signed charge confined near the gate obeys the absolute-charge bound
layers = [(0.5, 0.02), (1.0, -0.03), (2.0, 0.04)]
bound = 2.0 / EPS_OX * sum(abs(s) for _, s in layers)
confined = flatband_numeric(no_charge, sheets=layers)
assert abs(confined) < bound
assert abs(confined + sum(p * s for p, s in layers) / EPS_OX) < 1e-5

# Finite screening length of a heavily doped n-type polysilicon gate.
# The interpolation VT + 2*fermi_energy/3 is rough: it makes the length and the
# extra shift roughly 15% larger than full Fermi-Dirac statistics would.
GATE_DOPING, GATE_MASS = 1e20 * PER_CM3, 1.08
fermi_energy = (const.hbar ** 2 * (3 * np.pi ** 2 * GATE_DOPING * 1e27)
                ** (2 / 3) / (2 * GATE_MASS * const.m_e) / Q_E)
screen_length = np.sqrt(EPS_GATE * (VT + 2 * fermi_energy / 3) / GATE_DOPING)
screen_extra = -N_EDGE * screen_length / EPS_GATE
screen_numeric = flatband_numeric(near_gate, gate_length=screen_length)
assert abs(screen_numeric - formula["near gate"] - screen_extra) < 1e-4

# Sizes of other neglected effects
moved = shift_formula(lambda x: -near_sic(x))
NC_300, TRAPS = 1.7e19, 1e12              # cm^-3; cm^-2 eV^-1
fermi_depth = {T: const.k * T / Q_E * np.log(NC_300 * (T / 300) ** 1.5 / 1e16)
               for T in (TEMP, TEMP_HOT)}
refilled = TRAPS * (fermi_depth[TEMP_HOT] - fermi_depth[TEMP])
trap_shift = refilled * PER_CM2 / C_OX
patch_count = N_EDGE * T_OX ** 2
patch_spread = np.sqrt(patch_count) / T_OX ** 2 / C_OX
SERVICE_BIAS, BREAKDOWN = 18.0, 10.0      # V; MV/cm
BARRIER, TUNNEL_MASS = 2.7, 0.42          # eV; electron masses
service_field = SERVICE_BIAS / T_OX + at_flatband["all"]["peak_field"]


def tunnel_current(temperature):
    """WKB current in A/cm^2 at the upper field, without the image force;
    emitter Fermi level at the band edge."""
    kt = const.k * temperature / Q_E
    slope = (4 * np.sqrt(2 * TUNNEL_MASS * const.m_e * Q_E)
             / (3 * const.hbar * service_field * 1e9))

    def integrand(energy):
        height = max(BARRIER - energy, 0.0)
        return np.exp(-slope * height ** 1.5) * np.log1p(np.exp(-energy / kt))
    total = quad(integrand, 0, BARRIER + 0.5, points=[0.2, 0.6, BARRIER],
                 epsabs=0, epsrel=1e-7, limit=300)[0]
    prefactor = (Q_E * const.m_e * kt * Q_E ** 2
                 / (2 * np.pi ** 2 * const.hbar ** 3))
    return prefactor * total * 1e-4


current = {T: tunnel_current(T) for T in (TEMP, TEMP_HOT)}
c_ox_cm2 = C_OX * Q_E * 1e14              # F/cm^2

print("INPUTS (rough typical values)")
print(f"Oxide thickness: {T_OX:.1f} nm")
print(f"Relative permittivity, SiO2: {EPS_OX / EPS0:.1f}")
print(f"Relative permittivity, SiC: {EPS_SIC / EPS0:.1f}")
print(f"SiC donor density: {DONORS / PER_CM3:.1e} cm^-3")
print(f"Number in each edge charge: {N_EDGE / PER_CM2:.1e} cm^-2")
print(f"Number in uniform charge: {N_BULK / PER_CM2:.1e} cm^-2")
print(f"Decay length of edge charges: {DECAY:.1f} nm")
print("FLATBAND SHIFT")
print(f"Oxide capacitance: {c_ox_cm2 * 1e9:.2f} nF/cm^2")
print(f"Net oxide charge: {net / PER_CM2:+.2e} e/cm^2")
for name in profiles:
    print(f"Shift, {name}: formula {formula[name]:+.4f} V,"
          f" Poisson {numeric[name]:+.4f} V")
for name in ("near gate", "uniform", "near SiC"):
    print(f"Centroid from gate, {name}: {centroid[name]:.2f} nm")
print(f"Graded-permittivity test: formula {graded_formula:+.4f} V,"
      f" Poisson {graded_numeric:+.4f} V")
print("IMAGE CHARGE IN SiC PER UNIT SHEET CHARGE (magnitude)")
for (v, position), share in image_share.items():
    print(f"Gate {v:+.1f} V, sheet at {position:.0f} nm: {share:.4f}")
print("LIMITS AND NEGLECTED EFFECTS")
gate_field = at_flatband["near gate"]["gate_charge"] / EPS_OX * 10
print(f"Gate field at flatband, near-gate charge only: {gate_field:+.3f} MV/cm")
print(f"Dipole layer: {DIPOLE_N / PER_CM2:.1e} cm^-2, gap {DIPOLE_GAP:.1f} nm")
print(f"Dipole shift near gate: {dipole[0.2]:+.4f} V")
print(f"Dipole shift near SiC: {dipole[49.6]:+.4f} V")
print(f"Near-gate charge after drift to SiC: {moved:+.4f} V")
print(f"Polysilicon doping: {GATE_DOPING / PER_CM3:.1e} cm^-3")
print(f"Gate screening length, rough upper estimate: {screen_length:.2f} nm")
print(f"Extra near-gate shift by screening: {screen_extra * 1e3:+.1f} mV")
print(f"Interface-trap density: {TRAPS:.1e} cm^-2 eV^-1")
for T in (TEMP, TEMP_HOT):
    print(f"Fermi level below SiC band edge, {T:.0f} K: {fermi_depth[T]:.3f} eV")
print(f"Size of trap-emptying shift, flat density, 300 to 450 K: {trap_shift:.2f} V")
print(f"Edge charges in a 50 nm square: {patch_count:.0f}")
print(f"Local rms spread over that square: {patch_spread:.2f} V")
print(f"Peak oxide field at flatband:"
      f" {at_flatband['all']['peak_field'] * 10:.3f} MV/cm")
print(f"Upper field at {SERVICE_BIAS:.0f} V gate bias:"
      f" {service_field * 10:.2f} MV/cm")
print(f"Rough SiO2 breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"Tunnel barrier: {BARRIER:.1f} eV; mass: {TUNNEL_MASS:.2f} m_e")
for T in (TEMP, TEMP_HOT):
    print(f"Tunnel current at upper field, {T:.0f} K: {current[T]:.1e} A/cm^2")
hour_shift = current[TEMP_HOT] * 3600 / c_ox_cm2
print(f"Shift if all is trapped at SiC, 1 h, 450 K: {hour_shift * 1e3:.1e} mV")
print(f"Donor density / band density of states, 300 K: {1e16 / NC_300:.1e}")
print("OK")
```

Running it gives:

```
INPUTS (rough typical values)
Oxide thickness: 50.0 nm
Relative permittivity, SiO2: 3.9
Relative permittivity, SiC: 9.7
SiC donor density: 1.0e+16 cm^-3
Number in each edge charge: 1.0e+12 cm^-2
Number in uniform charge: 2.0e+11 cm^-2
Decay length of edge charges: 1.0 nm
FLATBAND SHIFT
Oxide capacitance: 69.06 nF/cm^2
Net oxide charge: +2.00e+11 e/cm^2
Shift, near gate: formula -0.0464 V, Poisson -0.0464 V
Shift, uniform: formula -0.2320 V, Poisson -0.2320 V
Shift, near SiC: formula +2.2735 V, Poisson +2.2740 V
Shift, all: formula +1.9951 V, Poisson +1.9956 V
Centroid from gate, near gate: 1.00 nm
Centroid from gate, uniform: 25.00 nm
Centroid from gate, near SiC: 49.00 nm
Graded-permittivity test: formula +1.4665 V, Poisson +1.4669 V
IMAGE CHARGE IN SiC PER UNIT SHEET CHARGE (magnitude)
Gate -2.0 V, sheet at 2 nm: 0.0104
Gate -2.0 V, sheet at 25 nm: 0.1305
Gate -2.0 V, sheet at 48 nm: 0.2505
Gate +3.0 V, sheet at 2 nm: 0.0393
Gate +3.0 V, sheet at 25 nm: 0.4912
Gate +3.0 V, sheet at 48 nm: 0.9430
LIMITS AND NEGLECTED EFFECTS
Gate field at flatband, near-gate charge only: -0.464 MV/cm
Dipole layer: 1.0e+14 cm^-2, gap 0.2 nm
Dipole shift near gate: -0.9280 V
Dipole shift near SiC: -0.9280 V
Near-gate charge after drift to SiC: -2.2735 V
Polysilicon doping: 1.0e+20 cm^-3
Gate screening length, rough upper estimate: 0.69 nm
Extra near-gate shift by screening: -10.7 mV
Interface-trap density: 1.0e+12 cm^-2 eV^-1
Fermi level below SiC band edge, 300 K: 0.192 eV
Fermi level below SiC band edge, 450 K: 0.312 eV
Size of trap-emptying shift, flat density, 300 to 450 K: 0.28 V
Edge charges in a 50 nm square: 25
Local rms spread over that square: 0.46 V
Peak oxide field at flatband: 0.452 MV/cm
Upper field at 18 V gate bias: 4.05 MV/cm
Rough SiO2 breakdown field: 10 MV/cm
Tunnel barrier: 2.7 eV; mass: 0.42 m_e
Tunnel current at upper field, 300 K: 2.8e-14 A/cm^2
Tunnel current at upper field, 450 K: 4.7e-13 A/cm^2
Shift if all is trapped at SiC, 1 h, 450 K: 2.4e+01 mV
Donor density / band density of states, 300 K: 5.9e-04
OK
```
